Dear Clara,

You plan to record the nuclear resonant absorption of ¹²¹Sb in a crystalline memory film, and the question is how the result will respond when one condition is changed. Which way, and how far, do the recoil-free fraction f, the mean force constant K and the extracted phonon density move if you (a) count longer while the elastic line clips, (b) warm the film, (c) turn the film under the beam, or (d) read a stretched energy axis?

**The rule we need**

Let E be the photon energy minus the resonance energy E₀, so that E > 0 means energy given to the lattice. I take a harmonic lattice in thermal equilibrium, one kind of antimony site, a nuclear linewidth set to zero, and a wavevector k fixed at its resonance value. The absorption probability S(E), normalised to unit area, is then the incoherent scattering function of the antimony nucleus at Q = k. The recoil energy is E_R = ħ²k²/2M = E₀²/2Mc², with M the nuclear mass.

Write FT[h](τ) = ∫ h(E) exp(iEτ) dE. The displacement u along k is linear in the phonon operators, so Bloch's theorem for Gaussian averages gives, at t = ħτ,

FT[S] = ⟨exp(−iku(0)) exp(iku(t))⟩ = exp(k²⟨u(0)u(t)⟩ − k²⟨u²⟩).

Inserting the thermal phonon occupations turns this into

FT[S] = f exp(FT[S₁]), f = exp(−λ), λ = ∫ S₁ dE,
S₁(E) = E_R g(|E|) / {E [1 − exp(−E/k_BT)]}.

Here g is the antimony density of states projected on k, with unit area over E > 0. For a smooth S₁, FT[S₁] vanishes at large τ. The constant f that remains is the elastic line, and the rest is the smooth inelastic part S_inel. Hence

FT[S₁] = ln(1 + FT[S_inel]/f),

on the continuous branch of the logarithm that vanishes at large τ.

Derivatives of ln FT[S] at τ = 0 give the moments. The contributions of E and −E to ∫ E S₁ dE add up to E_R g(E), whatever the temperature. The first moment of S is therefore E_R, and the third central moment is

m₃ = E_R ∫ E² g dE = E_R ħ²K/M,

where K is M times the mean squared phonon frequency in g.

The elastic line sits at E = 0 and adds nothing to the first moment. Let I(E) be your inelastic counts, continued smoothly beneath the elastic line and proportional to S_inel. Then I = C S_inel with C = ∫ E I dE / E_R, and

f = 1 − E_R ∫ I dE / ∫ E I dE.

With Rₙ = ∫ Eⁿ S_inel dE, the third central moment follows as m₃ = R₃ − 3E_R R₂ + 2E_R³.

**The model film**

The mass is 121 amu, and I assume a resonance energy of 37000 eV, which gives E_R = 6.07 meV. With k along the film normal I assume g = 3E²/E_m³ up to a cutoff E_m = 20 meV. Then ħ²K/M = 3E_m²/5 and

λ = 3(E_R/E_m) ∫₀¹ x coth(E_m x/2k_BT) dx.

At 50 K this model has λ = 0.590, f = 0.554 and K = 111 N/m.

**(a) Longer counting, clipped elastic line**

Reasoning: more counts multiply I by a constant, and the clipped line does not enter I.

Calculation: the constant cancels between ∫ I dE and ∫ E I dE. The change in f is zero, and so are the changes in K and g.

**(b) Warming from 50 K to 100 K**

Reasoning: I keep the force constants fixed, so g stays as it is. More thermal phonons mean a larger λ and a smaller f. The size can be bracketed. When T doubles, the argument y of the hyperbolic cotangent is halved, and coth(y/2) lies between coth y and 2 coth y. So λ grows by less than a factor of 2, and the new f lies between f² and f of the cold film. The third central moment contains no temperature, so K must not move.

Calculation: λ rises to 0.897 and f falls to 0.408, while K stays at 111 N/m.

The spectrum itself does change shape. Expanding the exponential gives S_inel = f(S₁ + ½ S₁∗S₁ + …), where ∗ is a convolution. The one-phonon term thus holds a share λ/(exp λ − 1) of the inelastic area. That share drops from 73.4 % to 61.8 %. The logarithm removes the added multiphonon part, and

g(E) = (E/E_R)[1 − exp(−E/k_BT)] S₁(E), E > 0,

returns the same density, provided that you insert the temperature of the run.

**(c) Turning k from the normal into the plane**

Reasoning: k selects the displacement component that you see. Suppose the in-plane motion is softer, with the same form of g but an assumed cutoff of 16 meV. Let q < 1 be the ratio of the two cutoffs. The first moment stays at E_R, because it knows the mass and k but no force constant. K falls by the factor q². In λ, the weight coth(E/2k_BT)/E favours low energies, so λ rises and f falls. Since coth(qy) lies between coth y and (coth y)/q, the growth of λ lies between 1/q = 1.25 and 1/q² = 1.56.

Calculation at 50 K: λ grows by a factor 1.39 to 0.822, f falls to 0.440, and K falls to 71.2 N/m. The inverted density now ends at 16 meV, and its maximum, 3 divided by the cutoff, is higher by 1/q.

**(d) An energy axis stretched by 2 %**

Reasoning: let the axis read E′ = (1 + s)E with the counts unchanged at each setting. The area ∫ I dE′ grows by 1 + s, but the first moment ∫ E′ I dE′ grows by (1 + s)². Forcing that moment back to E_R overcorrects, and the inelastic area comes out too small. The lattice then looks more recoil-free than it is.

Calculation: the apparent fraction is

f′ = 1 − (1 − f)/(1 + s).

For the film at 50 K with k along the normal, f′ = 0.563 instead of 0.554, an error of +0.0087. The inversion inherits it: the area of the extracted S₁ is −ln f′ = 0.574 instead of 0.590.

**How to tell the cases apart**

Warming and turning both lower f, so f by itself cannot separate them. The third central moment can: in this model it stays put in (b) and drops by q² = 0.640 in (c). Evaluate it from the same normalised spectrum before you take the logarithm.

Yours,
Jonas